# Why uniform stacking faults impede normal motion but preserve in-plane momentum

Suppose an electron in a crystal, with an effective mass that is the same in every direction, meets a perfectly reflecting plane at $z=0$. The plane is smooth and identical at every point $(x,y)$. The electron arrives with velocity $(v_x,v_y,v_z)$ and leaves with $(v_x,v_y,-v_z)$. The mirror can push only along its normal, because nothing on it distinguishes one lateral position from another. No current crosses the plane, yet a drift along $x$ survives every bounce.

A stacking fault is an error in the order in which atomic planes are stacked. It can act as a partial mirror, which reflects some electrons and lets others through. The question is how much of the mirror's behaviour remains when the reflection is partial and the electron is a wave.

## The model and its symmetry

Take electrons in one conduction valley with an isotropic effective mass $m$. Let each fault be static, uncharged, unbounded in its plane and thin compared with the electron wavelength. Let it also be thin compared with the distance over which the wave would decay or oscillate inside it, which rules out very high barriers and very deep wells. Its potential can then be represented by a sheet, and parallel faults at positions $z_j$ give

$$H=\frac{p_x^2+p_y^2+p_z^2}{2m}+V(z),\qquad V(z)=g\sum_j\delta(z-z_j).$$

The strength $g$ is the area under the fault's potential profile, an energy times a length.

Here $\mathbf p=\hbar\mathbf k$ is the crystal momentum measured from the valley minimum. Using it assumes that the fault keeps the lateral periodicity of the crystal. An ideal stacking fault does so: one half of the crystal is shifted sideways as a whole, and both halves retain the same in-plane lattice.

The mean momentum changes at a rate given by the mean force,

$$\frac{d\langle p_x\rangle}{dt}=-\left\langle\frac{\partial V}{\partial x}\right\rangle=0,\qquad
\frac{d\langle p_z\rangle}{dt}=-\left\langle\frac{\partial V}{\partial z}\right\rangle .$$

The first result holds for any $g$ and any number of sheets, since $V$ does not contain $x$. The same holds for $y$. In fact $p_x$ commutes with $H$, so its whole probability distribution is conserved and not merely its mean.

The stationary states can therefore be written as

$$\psi=e^{i(k_xx+k_yy)}\phi(z).$$

Inserting this into $H\psi=E\psi$, the in-plane derivatives give $\hbar^2(k_x^2+k_y^2)/2m$. Moving that constant to the right leaves

$$-\frac{\hbar^2}{2m}\phi''+V(z)\phi=E_z\phi,\qquad E_z=E-\frac{\hbar^2(k_x^2+k_y^2)}{2m}=\frac{\hbar^2k_z^2}{2m}.$$

The collision is a one-dimensional problem, and only the energy of normal motion enters it.

## Transmission through one sheet

Put one sheet at $z=0$ and send in a wave of unit amplitude from the left, with $k_z>0$:

$$\phi=e^{ik_zz}+re^{-ik_zz}\ (z<0),\qquad \phi=te^{ik_zz}\ (z>0).$$

The wave function is continuous, so $1+r=t$. For the slope, integrate the Schrödinger equation from $-\epsilon$ to $\epsilon$. The term with $E_z$ vanishes as $\epsilon\to0$, because $\phi$ is finite, and the delta function gives $g\phi(0)$. Hence

$$\phi'(0^+)-\phi'(0^-)=\frac{2mg}{\hbar^2}\phi(0).$$

The two slopes are $ik_zt$ and $ik_z(1-r)$. With $r=t-1$ their difference is $ik_z(2t-2)$, so

$$2ik_z(t-1)=\frac{2mg}{\hbar^2}t .$$

Divide by $2ik_z$ and define $\beta=mg/(\hbar^2k_z)$. Since $1/i=-i$, this becomes $t-1=-i\beta t$, and therefore

$$t=\frac1{1+i\beta},\qquad r=t-1=\frac{-i\beta}{1+i\beta}.$$

The incident, reflected and transmitted waves have the same speed, so the squared amplitudes are the flux probabilities:

$$T=\frac1{1+\beta^2},\qquad R=\frac{\beta^2}{1+\beta^2},\qquad R+T=1.$$

To express this through energy, use $k_z^2=2mE_z/\hbar^2$:

$$\beta^2=\frac{m^2g^2}{\hbar^4k_z^2}=\frac{mg^2}{2\hbar^2E_z}=\frac{E_0}{E_z},\qquad E_0=\frac{mg^2}{2\hbar^2}.$$

Thus

$$T=\frac{E_z}{E_z+E_0},\qquad R=\frac{E_0}{E_z+E_0}.$$

The energy $E_0$ is where half the electrons are reflected. Increasing $g$ without limit recovers the opening mirror.

The sign of $g$ drops out of $T$: a thin well reflects as much as a thin barrier. A well also has a bound state $e^{-\kappa|z|}$. Its slope jump $-2\kappa=2mg/\hbar^2$ gives $\kappa=m|g|/\hbar^2$ and the energy $-E_0$. Electrons caught there would charge the fault, which the model excludes.

An incident electron of normal momentum $\hbar k_z$ emerges with mean normal momentum

$$T\hbar k_z-R\hbar k_z=(1-2R)\hbar k_z .$$

The sheet takes up $2\hbar k_zR$ on average along $z$ and nothing along $x$ or $y$. Energy is conserved too, so the sheet redirects motion without slowing it.

## A fault in indium phosphide

Take n-type InP with $m=0.08\,m_0$, for which $\hbar^2/m=0.9525$ eV nm². Treat the fault as a thin layer with wurtzite-like stacking, a barrier 0.10 eV high and 0.70 nm thick. These are rough round values. Then

$$g=0.10\times0.70=0.070\ \text{eV nm},\qquad
E_0=\frac{g^2}{2(\hbar^2/m)}=\frac{0.070^2}{2\times0.9525}=2.57\times10^{-3}\ \text{eV}.$$

At $E_z=25$ meV the transmission is $25/(25+2.57)=0.907$.

Direction matters as much as energy. An electron of total energy 50 meV has $E_z=50\cos^2\theta$ meV at angle $\theta$ from the normal. Its transmission is 0.95 at normal incidence, 0.83 at $60^\circ$ and 0.37 at $80^\circ$. The electrons carrying the most in-plane momentum for their energy are reflected most often, and they keep that momentum.

A wave packet shows both effects. It was sent obliquely at the sheet with $k_z=0.229$ nm⁻¹, $k_x=0.157$ nm⁻¹ and a spatial spread of 20 nm along $z$, and evolved in two dimensions on a grid with 1 nm spacing along $z$. The reflected fraction was 0.099. The formula, averaged over the packet's wave numbers, gives 0.096. The mean $k_z$ fell to 0.185 nm⁻¹, against a predicted 0.186 nm⁻¹, while the mean $k_x$ changed by less than one part in $10^{15}$. The 3.4% excess in reflection, relative to the formula, comes mostly from the finite grid. Halving the time step alone lowers it only to 2.9%, while halving the grid spacing and using a quarter of the original time step lowers it to 1.7%.

The same packet was then sent at a sheet covering half of each 40 nm lateral period. On a coarse grid of eight lateral points, the mean $k_x$ fell by 1.8% in one collision; a solution converged in the lateral direction gives 1.6%. Lateral uniformity is therefore a real condition. A potential that varies along $x$ can exert a force along $x$, so an edge or a patch can change in-plane momentum.

## What happens to an in-plane current

Conserving momentum at the faults does not make the in-plane resistance zero. If the faults were the only scatterers, a constant force $F_x$ would accelerate the electrons along $x$ indefinitely in this model. In a crystal, phonons and impurities limit the drift. Represent them by a relaxation time $\tau$ that the faults do not alter.

Let $f_0(E)$ be the equilibrium distribution and $\delta f$ its change to first order in the force. In a uniform steady state the drift in momentum balances relaxation:

$$F_x\frac{\partial f_0}{\partial p_x}=-\frac{\delta f}{\tau}.$$

Since $\partial E/\partial p_x=v_x$, this gives

$$\delta f=-\tau F_xv_x\frac{df_0}{dE}.$$

For an isotropic mass $v_x=p_x/m$, so $\delta f$ has the same value at $k_z$ and $-k_z$. Now place a sheet in this distribution. The electrons leaving it to the right are those transmitted from the left plus those reflected from the right. Both incoming populations equal $f$, so the outgoing population is

$$Tf+Rf=f .$$

The bulk solution already satisfies the condition at the sheet. For each electron turned back, another with the same $v_x$ is turned back from the other side. The in-plane mobility remains $e\tau/m$, whatever the value of $R$.

This argument follows populations, not the interference pattern near the sheet. That pattern changes the local electron density and could alter $\tau$ within roughly a wavelength of the fault. The momentum law is unaffected, but the mobility result requires an unchanged background.

## What happens to a normal current

A current along $z$ needs unequal populations at $k_z$ and $-k_z$, and reflection attacks that difference. Place one sheet between two thermal reservoirs with a small voltage $U$ between them, and neglect other scattering in between. Let the electron density $n$ be low enough for Maxwell statistics. The flux from the left reservoir that gets through is

$$\Phi=n\sqrt{\frac{m}{2\pi kT_e}}\int_0^\infty v_z\,e^{-mv_z^2/2kT_e}\,T\,dv_z ,$$

where $T_e$ is the temperature; the plain $T$ remains the transmission. Because $v_z\,dv_z=dE_z/m$, setting $u=E_z/kT_e$ gives

$$\Phi=n\sqrt{\frac{kT_e}{2\pi m}}\int_0^\infty e^{-u}\,T\,du .$$

The opposing flux is smaller by the factor $e^{-eU/kT_e}\approx1-eU/kT_e$. The net current density is thus $e\Phi\,(eU/kT_e)$. Without a sheet $T=1$ and the integral is 1, so the conductance per area is

$$G_0=\frac{e^2n}{kT_e}\sqrt{\frac{kT_e}{2\pi m}} .$$

With the sheet, define $a=E_0/kT_e$, so that $T=u/(u+a)=1-a/(u+a)$. Then

$$\frac{G}{G_0}=1-a\int_0^\infty\frac{e^{-u}}{u+a}\,du .$$

Substituting $s=u+a$ turns the integral into $e^a\int_a^\infty e^{-s}ds/s=e^aE_1(a)$, where $E_1$ is the exponential integral. Therefore

$$\frac{G}{G_0}=F(a)=1-ae^aE_1(a).$$

For a weak sheet, $a\ll1$, the leading loss is $a\ln(1/a)$. It exceeds $a$ because $R\approx a/u$ for $u\gg a$, and integrating $a/u$ from about $a$ to about 1 gives the logarithm. Slow normal motion supplies this enhancement. For a strong sheet, $a\gg1$, replace $u/(u+a)$ by $u/a$; since $\int_0^\infty ue^{-u}du=1$, $F\approx1/a$.

At 300 K, $kT_e=25.85$ meV and $a=2.572/25.85=0.0995$. The result is $F=0.80$: one fault removes about 20% of the ballistic normal conductance. At a density of $10^{16}$ cm⁻³, $1/G_0=1.70\times10^{-6}$ Ω cm². The fault adds

$$\frac1{G_0}\left(\frac1F-1\right)=1.70\times10^{-6}\left(\frac1{0.799}-1\right)=4.3\times10^{-7}\ \Omega\,\text{cm}^2 .$$

With a mobility of 4000 cm²/Vs the bulk resistivity is 0.156 Ω cm. With one more digit kept, the added resistance is $4.26\times10^{-7}$ Ω cm². It equals that of $4.26\times10^{-7}/0.156=2.73\times10^{-6}$ cm, or 27 nm, of unfaulted material. This comparison applies to a fault with thermal reservoirs directly beside it. A fault deep inside bulk material adds less, because slow normal motion carries a smaller share of the current there. With a constant relaxation time this fault adds about half as much, $2.0\times10^{-7}$ Ω cm² or 13 nm of material. For a strong sheet, $a\gg1$, the relative difference becomes small.

## Several parallel faults

Between two sheets an electron can bounce repeatedly. If the phase of its wave is lost between sheets while $k_z$ keeps its magnitude, probabilities add:

$$T_{12}=T_1T_2\left(1+R_1R_2+(R_1R_2)^2+\cdots\right)=\frac{T_1T_2}{1-R_1R_2}.$$

Take the reciprocal and write $R_i=1-T_i$:

$$\frac1{T_{12}}=\frac{1-(1-T_1)(1-T_2)}{T_1T_2}=\frac{T_1+T_2-T_1T_2}{T_1T_2}=\frac1{T_1}+\frac1{T_2}-1 .$$

So $1/T-1$ is additive. For one sheet it equals $E_0/E_z$, and for $N$ equal sheets

$$\frac1{T_N}-1=\frac{NE_0}{E_z},\qquad T_N=\frac{E_z}{E_z+NE_0}.$$

This is the one-sheet formula with $E_0$ replaced by $NE_0$. The thermal average follows at once: $G_N/G_0=F(Na)$.

Between the same thermal reservoirs, ten faults give 0.40 and add $2.5\times10^{-6}$ Ω cm². That is about six times the effect of one fault, not ten. The reason is that $k_z$ is remembered. A single fault already reflects more than half of the electrons with $E_z<E_0$, so further faults have less of their current left to remove. When $Na\gg1$, expanding $u/(u+Na)$ one order further gives $F\approx1/(Na)-2/(Na)^2$, hence $1/F\approx Na+2$. Each further fault then adds $a/G_0$, here $0.0995\times1.70\times10^{-6}=1.7\times10^{-7}$ Ω cm². Scattering that restores the slow electrons between faults would bring the total closer to ten times the effect of one fault in the same surroundings. It does not follow that the total itself would grow, since a single fault also adds less when scattering surrounds it. Deep inside bulk material with a constant relaxation time, ten faults 5 nm apart add about $1.9\times10^{-6}$ Ω cm², already about nine times one fault there. The factor of six belongs to the arrangement with reservoirs directly beside the stack.

If phases are kept, individual stacks differ. For 400 stacks of ten faults with random spacings of 2 to 8 nm, the coherent calculation gives a mean $G/G_0$ of 0.42 and a standard deviation of 0.05. For this range of spacings the mean is about 4% above the incoherent value, but the size and sign of the difference depend strongly on the spacings: it is about $-35\%$ for 1 to 4 nm, $+20\%$ for 4 to 12 nm and $-8\%$ for 20 to 60 nm. Coherence changes how much normal current passes; it cannot change $p_x$, because the symmetry argument never used phases.

## When conserved momentum does not mean conserved velocity

The step from momentum to current used $v_x=p_x/m$. In silicon the valleys are ellipsoids, and their axes are tilted with respect to the normal of a {111} fault. Let $W$ be the inverse-mass tensor, so that $E=\tfrac12\hbar^2\,\mathbf k\cdot W\mathbf k$ and $\mathbf v=\hbar W\mathbf k$. With $k_x$ and $k_y$ fixed,

$$\frac{E}{\hbar^2}=\tfrac12W_{zz}k_z^2+bk_z+c,\qquad b=W_{xz}k_x+W_{yz}k_y ,$$

where $c$ does not depend on $k_z$. The incident and reflected wave numbers are the two roots of this quadratic, so $k_z+k_z'=-2b/W_{zz}$. Hence

$$k_z'-k_z=-\frac{2(b+W_{zz}k_z)}{W_{zz}}=-\frac{2v_z}{\hbar W_{zz}} ,$$

$$v_x'-v_x=\hbar W_{xz}(k_z'-k_z)=-2\frac{W_{xz}}{W_{zz}}v_z .$$

Reflection now changes the in-plane velocity while $p_x$ stays fixed.

Suppose reflections within a valley are much more frequent than background scattering, and $\tau$ is constant. The two states then have equal populations, and the field acts on their average velocity

$$\bar v_x=v_x-\frac{W_{xz}}{W_{zz}}v_z .$$

The conductivity is proportional to $\langle\bar v_x^2\rangle$. In equilibrium $\langle v_iv_j\rangle=kT_eW_{ij}$, so

$$\langle\bar v_x^2\rangle=kT_e\left(W_{xx}-2\frac{W_{xz}^2}{W_{zz}}+\frac{W_{xz}^2}{W_{zz}}\right)=kT_e\left(W_{xx}-\frac{W_{xz}^2}{W_{zz}}\right).$$

Summed over equally populated valleys, the lost fraction is $\sum(W_{xz}^2/W_{zz})/\sum W_{xx}$. For rough silicon masses of 0.92 and 0.19 $m_0$ it is 13%. This is the limit of very frequent reflection, not an estimate for a typical silicon crystal. For an isotropic mass $W_{xz}=0$ and the loss vanishes.

## How far the InP numbers can be trusted

The mass, density and mobility are of the size expected for lightly doped InP at room temperature. The barrier is less certain, and since $E_0\propto g^2$, doubling it would quadruple $E_0$. With the other inputs held fixed, giving the barrier its finite thickness changes the one-fault ratio from 0.799 to 0.796, Fermi statistics give 0.800, and an estimate of nonparabolicity gives 0.791. Cooling to 77 K matters far more: at the same density the ratio falls to 0.59 (0.60 with Fermi statistics), because electrons approach the sheet more slowly. The background mean free path is about 69 nm, while the ten-fault stack is 45 nm long on average. Bulk material of that length has a resistance of $7.0\times10^{-7}$ Ω cm², 28% of what the ten faults add, so the ballistic description of the stack is only approximate. Real faults may also end inside the crystal, carry polarization fields or trap charge.

Trapped charge can outweigh the sheet potential. Let a fault hold $N_s$ electrons per area, balanced by donors of density $n$ in depleted layers of width $w=N_s/2n$ on each side. The field falls linearly from $enw/\varepsilon$ to zero, so the barrier for an electron is

$$e\cdot\frac12\cdot\frac{enw}{\varepsilon}\cdot w=\frac{e^2N_s^2}{8\varepsilon n}.$$

With a relative permittivity of 12.5, it reaches $kT_e$ at $N_s=1.2\times10^{11}$ cm⁻². The depleted region is then 120 nm wide. Neglect scattering inside it and tunnelling through the thin top of the barrier. Electrons with $E_z<kT_e$ are then turned back, and the conductance falls to $\int_1^\infty e^{-u}du=e^{-1}$ of $G_0$, a greater loss than the 20% from the uncharged sheet. This is only a rough estimate: the region is wider than the background mean free path, and electrons remaining in it offset part of the donor charge, which makes the actual barrier at this $N_s$ nearly twice as high.

If this charge were smeared evenly over the plane, $V$ would still depend on $z$ alone, and in-plane momentum would remain conserved. Separate trapped electrons make the potential vary along the plane. They exert lateral forces, and the protection of in-plane momentum is lost to the extent that those forces matter. The numerical output lists most of the values behind these estimates.

## Table of computed values

```
Effective mass: 0.08 m0; temperature: 300 K
Thermal energy kT: 25.85 meV
Fault layer: 0.10 eV high, 0.70 nm thick
Sheet strength g: 0.070 eV nm
hbar^2/m: 0.9525 eV nm^2
Sheet energy E0: 2.572 meV; a = E0/kT: 0.0995
T at Ez = 2 meV: 0.4374
T at Ez = 25 meV: 0.9067
T at Ez = 100 meV: 0.9749
50 meV electron, 0 deg from normal: Ez = 50.00 meV, T = 0.9511
50 meV electron, 60 deg from normal: Ez = 12.50 meV, T = 0.8293
50 meV electron, 80 deg from normal: Ez = 1.51 meV, T = 0.3695
Packet: Ez = 25 meV, kz = 0.2291 /nm, kx = 0.1571 /nm
Packet reflection, wave run: 0.0993; formula: 0.0960
Mean kz after uniform sheet, wave run: 0.1846 /nm; formula: 0.1861 /nm
Relative change of mean kx, uniform sheet: 4.4e-16
Loss of mean kx, half-covered sheet: 1.76 %
Electron density: 1.0e+16 cm^-3
Mobility: 4000 cm2/Vs
Ballistic conductance G0: 5.894e+05 S/cm2
Ballistic resistance 1/G0: 1.697e-06 ohm cm2
G/G0, one fault: 0.7991
G/G0, 10 incoherent faults: 0.4046
Added resistance, one fault: 4.264e-07 ohm cm2
Added resistance, 10 faults: 2.496e-06 ohm cm2
Bulk resistivity: 0.1560 ohm cm
Bulk length equivalent to one fault: 27.3 nm
G/G0, one fault of finite thickness: 0.7956
Random spacings: 2 to 8 nm, 400 stacks
G/G0, 10 coherent faults: mean 0.4219, standard deviation 0.0484
G/G0, one fault, Fermi statistics: 0.8000
Nonparabolicity: gap 1.35 eV, alpha 0.627 /eV, mass factor 1.065
G/G0, one fault, nonparabolic estimate: 0.7914
G/G0, one fault at 77 K: 0.5867
Background scattering time: 0.182 ps
Background mean free path: 69.2 nm
Mean length of 10-fault stack: 45.0 nm
Bulk resistance of that length: 7.022e-07 ohm cm2
Relative permittivity: 12.5
Trapped charge for a barrier of kT: 1.20e+11 e/cm2
Full depletion width at that charge: 119.5 nm
Silicon masses: 0.92 and 0.19 m0
Silicon in-plane conductivity loss, frequent reflection: 12.93 %
```
